**Hole emission from a 0.2 eV acceptor in SiC and the dynamic depletion width**

The program tests the zero-field emission rate \(e=\sigma\bar vN_v e^{-E_A/kT}/g\), where \(\sigma\) is the capture cross-section, \(\bar v\) the mean thermal speed, \(N_v\) the effective valence-band density of states, \(g\) the number of bound-hole states and \(E_A\) the ionization energy. It asserts agreement with an explicit sum over plane-wave states in a box, and checks the compensated equilibrium against a Fermi-level solution. The relaxation rate of the neutral layer is compared with time integration of the nonlinear rate law. The depletion-width formula for a linear charge ramp is compared with a space-resolved simulation for four ramp times, to within one per cent. Further assertions cover the field lowering of the barrier, its angular average and a tunnelling exponent. The output gives a mean emission time of 3.39 ns at 300 K for a cross-section of 1e-14 cm². At zero field, a 1 ns ramp would deplete 1.68 µm, more than the 0.80 µm body; field-assisted emission reduces this to 0.61 µm.

## Check in Python

```python
"""Hole emission from a 0.2 eV acceptor in SiC and its effect on switching.

Result under test: e = sigma*v*Nv/g * exp(-EA/kT), the zero-field emission
rate of a neutral acceptor, with sigma the hole capture cross-section of the
negative acceptor, v the mean thermal speed, Nv the effective density of
valence states, g the number of bound-hole states, EA the ionization energy.
Also tested: the depleted width w of a p-body whose required sheet charge
grows linearly during a time t_r,
  w/w_static = 1 + (n0/N)*(tau/t_r)*(1 - exp(-t_r*N/(p*tau))),
where tau = 1/e, N = NA - ND (acceptors minus compensating donors), p is the
free-hole density and n0 = N - p the bound-hole density before the ramp.
SI units are used inside; energies named *_eV are in electronvolts.
Material and device parameters are rough values typical of Al-doped 4H-SiC.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q, kB, h, hbar = const.e, const.k, const.h, const.hbar
T0 = 300.0
EA_eV = 0.2
sigma = 1e-14 * 1e-4
g = 4
mass = 1.0 * const.m_e
eps_r = 9.7
eps = eps_r * const.epsilon_0
NA, ND = 2e17 * 1e6, 1e16 * 1e6
field_final = 1.5e8
field_breakdown = 2.5e8
body_depth = 0.8e-6
mobility = 50e-4
ramps = [20e-9, 5e-9, 1e-9]


def kT_eV(T):
    return kB * T / q


def valence_density(T):
    return 2 * (2 * np.pi * mass * kB * T / h**2) ** 1.5


def mean_speed(T):
    return np.sqrt(8 * kB * T / (np.pi * mass))


def emission_rate(T, degeneracy=g):
    boltz = np.exp(-EA_eV / kT_eV(T))
    return sigma * mean_speed(T) * valence_density(T) * boltz / degeneracy


# Explicit sum over plane-wave states in a periodic box: each capture into one
# of the g bound states is reversed with its Boltzmann factor.
box = 40e-9
k1 = 2 * np.pi * np.arange(-40, 41) / box
k_squared = (k1[:, None, None]**2 + k1[None, :, None]**2
             + k1[None, None, :]**2)
band_energy = hbar**2 * k_squared / (2 * mass)
speed = hbar * np.sqrt(k_squared) / mass
for T in (300.0, 450.0):
    weight = np.exp(-band_energy / (kB * T))
    density_sum = 2 * weight.sum() / box**3
    assert abs(density_sum / valence_density(T) - 1) < 1e-6
    rate_sum = (2 * sigma / (g * box**3) * (speed * weight).sum()
                * np.exp(-EA_eV / kT_eV(T)))
    # The cusp of the speed at k = 0 limits the box sum to about 1e-4.
    assert abs(rate_sum / emission_rate(T) - 1) < 5e-4
    if T == T0:
        rate_sum_300 = rate_sum
    compact = 16 * np.pi * mass * sigma * (kB * T)**2 / h**3
    assert abs(compact / (sigma * mean_speed(T) * valence_density(T)) - 1) < 1e-10
del k_squared, band_energy, speed, weight

kt = kT_eV(T0)
Nv, v = valence_density(T0), mean_speed(T0)
capture = sigma * v
e0 = emission_rate(T0)
tau = 1 / e0

# Compensated equilibrium: quadratic law against a Fermi-level solution.
p1 = Nv / g * np.exp(-EA_eV / kt)
N = NA - ND
b = ND + p1
p = (-b + np.sqrt(b**2 + 4 * p1 * N)) / 2
n0 = N - p


def ionized_fraction(EF):
    return 1 / (1 + g * np.exp((EA_eV - EF) / kt))


def net_charge(EF):
    return (Nv * np.exp(-EF / kt) + ND - NA * ionized_fraction(EF)) / NA


EF = brentq(net_charge, 0.0, 1.0, xtol=1e-14)
p_fermi = Nv * np.exp(-EF / kt)
negative = NA * ionized_fraction(EF)
neutral = NA - negative
assert abs(p_fermi / p - 1) < 1e-8
assert abs(e0 * neutral / (capture * p_fermi * negative) - 1) < 1e-8

# Small-disturbance relaxation in neutral material, from the nonlinear law.
bulk_rate = e0 + capture * (2 * p + ND)
shift = 1e-5


def bulk_law(s, x):
    gain = capture * NA * (N / NA - x) * (1 - x)
    return (gain - e0 * x) / bulk_rate


sol = solve_ivp(bulk_law, (0, 1), [n0 / NA - shift], method="DOP853",
                rtol=1e-11, atol=1e-14)
left = (n0 / NA - sol.y[0, -1]) / shift
assert abs(-np.log(left) - 1) < 2e-3

# Barrier lowering by a field, and its average over escape directions.


def lowering_eV(F):
    return np.sqrt(q * F / (np.pi * eps))


def enhancement(a):
    a = np.maximum(a, 1e-3)
    return 0.5 + (1 + (a - 1) * np.exp(a)) / a**2


F_test = 1e7
barrier = minimize_scalar(
    lambda r_nm: q / (4 * np.pi * eps * r_nm * 1e-9) + F_test * r_nm * 1e-9,
    bounds=(0.1, 100), method="bounded", options={"xatol": 1e-8})
assert abs(barrier.fun / lowering_eV(F_test) - 1) < 1e-6
for a in (0.5, 3.0, 6.0):
    forward = quad(lambda c: np.exp(a * np.sqrt(c)), 0, 1)[0]
    assert abs((0.5 + 0.5 * forward) / enhancement(a) - 1) < 1e-7

# Space-resolved junction: Poisson charge balance plus local hole exchange.
sheet_final = eps * field_final / q
width_static = sheet_final / N
width_frozen = sheet_final / p


def simulate(t_r, field_assisted, cells=2500, steps=3000):
    """Final and largest depleted width; neutral cells may recapture holes."""
    dx = 1.05 * width_frozen / cells
    dt = t_r / steps
    bound = np.full(cells, n0)
    edges = np.zeros(steps)
    reach = 0
    for j in range(steps):
        sheet = sheet_final * (j + 1) / steps
        total = np.cumsum(N - bound) * dx
        i = int(np.searchsorted(total, sheet))
        before = total[i - 1] if i > 0 else 0.0
        edges[j] = i * dx + (sheet - before) / (N - bound[i])
        reach = max(reach, i + 1)
        rate = e0
        if field_assisted:
            F = q * np.maximum(sheet - total[:i], 0) / eps
            rate = e0 * enhancement(np.minimum(lowering_eV(F), EA_eV) / kt)
        bound[:i] *= np.exp(-rate * dt)
        x = bound[i:reach]
        bound[i:reach] = x + dt * (capture * (N - x) * (NA - x) - e0 * x)
    return edges[-1], edges.max()


def width_ratio(t_r):
    return 1 + n0 / N * tau / t_r * (1 - np.exp(-t_r * N / (p * tau)))


rows = []
for t_r in ramps + [1e-11]:
    formula = width_static * width_ratio(t_r)
    plain = simulate(t_r, False)[0]
    # Cell size and time step leave errors below about one per cent.
    assert abs(plain / formula - 1) < 0.01
    if t_r in ramps:
        final, largest = simulate(t_r, True)
        assert final < plain
        rows.append((t_r, formula, plain, final, largest))

# Sizes of neglected effects.
collapse_field = np.pi * eps * EA_eV**2 / q
assert abs(lowering_eV(collapse_field) / EA_eV - 1) < 1e-10
tunnel = (4 * np.sqrt(2 * mass) * (q * EA_eV)**1.5
          / (3 * q * hbar * field_final))
tunnel_quad = quad(lambda s: 2 * np.sqrt(2 * mass * q * EA_eV * (1 - s))
                   / hbar * EA_eV / field_final, 0, 1)[0]
assert abs(tunnel_quad / tunnel - 1) < 1e-6
mass_ratio = 3.0
m_perp, m_par = mass_ratio**(-1 / 3), mass_ratio**(2 / 3)
speed_factor = quad(lambda c: np.sqrt((1 - c * c) / m_perp + c * c / m_par),
                    0, 1)[0]
coulomb_shift = q * NA**(1 / 3) / (4 * np.pi * eps)
debye = np.sqrt(eps * kt / (q * p))
removal = eps / (q * p * mobility)
coulomb_radius = q / (4 * np.pi * eps * kt)
T_20ns = brentq(lambda T: np.log(emission_rate(T) * 20e-9), 150, 400)

print(f"Inputs: EA = {EA_eV} eV, sigma = {sigma*1e4:.1e} cm2, g = {g}, T = {T0:.0f} K")
print(f"Hole mass = {mass/const.m_e:.2f} m0, relative permittivity = {eps_r}")
print(f"NA = {NA/1e6:.1e} cm-3, ND = {ND/1e6:.1e} cm-3")
print(f"kT = {kt:.5f} eV, EA/kT = {EA_eV/kt:.3f}")
print(f"Boltzmann factor = {np.exp(-EA_eV/kt):.3e}")
print(f"Nv = {Nv/1e6:.3e} cm-3, mean speed = {v*100:.3e} cm/s")
print(f"Capture coefficient = {capture*1e6:.3e} cm3/s")
print(f"Emission rate, formula = {e0:.4e} 1/s")
print(f"Emission rate, sum over box states = {rate_sum_300:.4e} 1/s")
print(f"Mean emission time = {tau*1e9:.2f} ns; with g = 1: {1e9/emission_rate(T0, 1):.2f} ns")
print(f"Mean emission time with g = 2: {1e9/emission_rate(T0, 2):.2f} ns")
print(f"Half emitted after {tau*np.log(2)*1e9:.2f} ns, 99 % after {tau*np.log(100)*1e9:.1f} ns")
for T in (233.0, 450.0):
    print(f"Mean emission time at {T:.0f} K = {1e9/emission_rate(T):.3f} ns")
print(f"Temperature for a 20 ns emission time = {T_20ns:.0f} K")
print(f"Time factor for EA higher by 0.02 eV = {np.exp(0.02/kt):.2f}")
print(f"p1 = {p1/1e6:.3e} cm-3, free holes p = {p/1e6:.3e} cm-3")
print(f"Bound holes n0 = {n0/1e6:.3e} cm-3, p/N = {p/N:.4f}, n0/N = {n0/N:.4f}")
print(f"Ionized acceptor fraction = {(p+ND)/NA:.4f}")
print(f"Neutral-layer relaxation time = {1e9/bulk_rate:.3f} ns")
print(f"Neutral-layer corner frequency = {bulk_rate/(2*np.pi)/1e9:.3f} GHz")
print(f"Frequency 1/(2 pi tau) from emission alone = {e0/(2*np.pi)/1e6:.1f} MHz")
print(f"Final junction field = {field_final/1e8:.2f} MV/cm, body depth = {body_depth*1e6:.2f} um")
print(f"Required sheet density = {sheet_final/1e4:.3e} cm-2")
print(f"Static width = {width_static*1e6:.3f} um, frozen-hole width = {width_frozen*1e6:.3f} um")
print(f"Edge response time tau*p/N = {tau*p/N*1e9:.3f} ns")
for t_r, formula, plain, final, largest in rows:
    print(f"Ramp {t_r*1e9:.0f} ns: charging current = {q*sheet_final/t_r/1e4:.0f} A/cm2, width ratio = {width_ratio(t_r):.3f}")
    print(f"  zero-field width: formula {formula*1e6:.3f} um, simulation {plain*1e6:.3f} um")
    print(f"  field-assisted width: final {final*1e6:.3f} um, largest {largest*1e6:.3f} um")
for F in (1e6, 1e7):
    a = lowering_eV(F) / kt
    print(f"Field {F/1e8:.2f} MV/cm: lowering {lowering_eV(F):.4f} eV, rate factor {enhancement(a):.2f}, time {tau/enhancement(a)*1e9:.2f} ns")
print(f"Field that removes the barrier = {collapse_field/1e8:.3f} MV/cm")
print(f"Tunnelling exponent at final field (triangular barrier) = {tunnel:.2f}")
print(f"Mean-speed factor for mass ratio {mass_ratio:.0f} = {speed_factor:.3f}")
print(f"Degeneracy measure p/Nv = {p/Nv:.2e}")
print(f"Coulomb energy at acceptor spacing = {coulomb_shift*1e3:.1f} meV, rate factor {np.exp(coulomb_shift/kt):.2f}")
print(f"Debye length = {debye*1e9:.1f} nm")
print(f"Hole removal time (mobility {mobility*1e4:.0f} cm2/Vs) = {removal*1e12:.1f} ps")
print(f"Radius of sigma = {np.sqrt(sigma/np.pi)*1e9:.2f} nm, Coulomb radius at kT = {coulomb_radius*1e9:.2f} nm")
print(f"Cross-section of Coulomb radius = {np.pi*coulomb_radius**2*1e4:.2e} cm2")
print(f"Final field / rough breakdown field {field_breakdown/1e8:.1f} MV/cm = {field_final/field_breakdown:.2f}")
print("PASS")
```

Printed output:

```
Inputs: EA = 0.2 eV, sigma = 1.0e-14 cm2, g = 4, T = 300 K
Hole mass = 1.00 m0, relative permittivity = 9.7
NA = 2.0e+17 cm-3, ND = 1.0e+16 cm-3
kT = 0.02585 eV, EA/kT = 7.736
Boltzmann factor = 4.367e-04
Nv = 2.509e+19 cm-3, mean speed = 1.076e+07 cm/s
Capture coefficient = 1.076e-07 cm3/s
Emission rate, formula = 2.9477e+08 1/s
Emission rate, sum over box states = 2.9476e+08 1/s
Mean emission time = 3.39 ns; with g = 1: 0.85 ns
Mean emission time with g = 2: 1.70 ns
Half emitted after 2.35 ns, 99 % after 15.6 ns
Mean emission time at 233 K = 52.021 ns
Mean emission time at 450 K = 0.114 ns
Temperature for a 20 ns emission time = 253 K
Time factor for EA higher by 0.02 eV = 2.17
p1 = 2.739e+15 cm-3, free holes p = 1.732e+16 cm-3
Bound holes n0 = 1.727e+17 cm-3, p/N = 0.0911, n0/N = 0.9089
Ionized acceptor fraction = 0.1366
Neutral-layer relaxation time = 0.196 ns
Neutral-layer corner frequency = 0.811 GHz
Frequency 1/(2 pi tau) from emission alone = 46.9 MHz
Final junction field = 1.50 MV/cm, body depth = 0.80 um
Required sheet density = 8.041e+12 cm-2
Static width = 0.423 um, frozen-hole width = 4.643 um
Edge response time tau*p/N = 0.309 ns
Ramp 20 ns: charging current = 64 A/cm2, width ratio = 1.154
  zero-field width: formula 0.488 um, simulation 0.489 um
  field-assisted width: final 0.455 um, largest 0.455 um
Ramp 5 ns: charging current = 258 A/cm2, width ratio = 1.617
  zero-field width: formula 0.684 um, simulation 0.685 um
  field-assisted width: final 0.502 um, largest 0.502 um
Ramp 1 ns: charging current = 1288 A/cm2, width ratio = 3.962
  zero-field width: formula 1.677 um, simulation 1.678 um
  field-assisted width: final 0.613 um, largest 0.613 um
Field 0.01 MV/cm: lowering 0.0244 eV, rate factor 1.46, time 2.32 ns
Field 0.10 MV/cm: lowering 0.0771 eV, rate factor 5.00, time 0.68 ns
Field that removes the barrier = 0.674 MV/cm
Tunnelling exponent at final field (triangular barrier) = 4.07
Mean-speed factor for mass ratio 3 = 1.049
Degeneracy measure p/Nv = 6.90e-04
Coulomb energy at acceptor spacing = 8.7 meV, rate factor 1.40
Debye length = 28.3 nm
Hole removal time (mobility 50 cm2/Vs) = 6.2 ps
Radius of sigma = 0.56 nm, Coulomb radius at kT = 5.74 nm
Cross-section of Coulomb radius = 1.04e-12 cm2
Final field / rough breakdown field 2.5 MV/cm = 0.60
PASS
```
